# Missing even satellites of a superlattice with equally thick layers

## Problem

A superlattice is grown along $z$ from two materials A and B. Each period holds $n$ monolayers of A followed by $n$ monolayers of B. All monolayers have the same thickness $d$, so there is no strain modulation and the two layers are equally thick. The interfaces are abrupt. The period is $\Lambda=2nd$ and the film has $N$ periods. X-rays are reflected specularly, with wave-vector transfer $q$ along $z$.

Treat the scattering kinematically: each photon is scattered once, and refraction and absorption are neglected. The substrate is left out.

(a) Find the positions of the satellites around an average Bragg peak.

(b) Show that the satellites of nonzero even order are absent, and find the strength of the odd ones.

(c) Decide what is left near an even-order position when the film is finite.

(d) Find what happens if the layers are unequal or the interfaces graded.

(e) Let the monolayer thicknesses differ slightly, and determine when the strain modulation is negligible.

(f) Evaluate the results for a film like GaAs/AlAs near the (004) reflection, with $n=10$ and $N=20$.

## Solution

### (a) Satellite positions

Let $z$ be the depth, and let a scatterer at depth $z$ contribute with the phase factor $e^{iqz}$. Number the monolayers of one period $j=0,\dots,2n-1$, with monolayer $j$ starting at depth $jd$. Its structure factor $f_j$ is $f_A$ for $j<n$ and $f_B$ for $j\ge n$. These factors contain the atomic planes inside the monolayer and the thermal damping. They may be complex and may depend on $q$.

Every period is the same, so the film amplitude is a product:

$$
\mathcal A(q)=F(q)\sum_{p=0}^{N-1}e^{iqp\Lambda},\qquad
F(q)=\sum_{j=0}^{2n-1}f_j\,e^{iqjd}.
$$

The sum over periods reaches its largest modulus, $N$, when all its terms are in phase, that is, when $q\Lambda=2\pi M$ with integer $M$. Write $M=2nL+m$. Since $\Lambda=2nd$,

$$
q_m=2\pi\left(\frac Ld+\frac m\Lambda\right).
$$

For $m=0$ all monolayers scatter in phase, apart from the phases of $f_A$ and $f_B$ themselves. This is the average Bragg peak of order $L$. The other $m$ are its satellites, except that $m=2ns$ with nonzero integer $s$ gives the average Bragg peak of order $L+s$. Those orders are even, but they are not satellites and are excluded below.

### (b) The even orders

Monolayer $j+n$ lies deeper than monolayer $j$ by $nd$. Pairing the two gives

$$
F=\left(f_A+f_Be^{i\varphi}\right)S,\qquad \varphi=qnd,\qquad S=\sum_{j=0}^{n-1}e^{iqjd}.
$$

At a satellite position,

$$
\varphi=2\pi Ln+\pi m,\qquad e^{i\varphi}=(-1)^m,\qquad q_md=2\pi L+\frac{\pi m}{n}.
$$

The term $2\pi L$ drops out of the exponentials, so $S$ is a geometric sum with ratio $w=e^{i\pi m/n}$. If $m$ is not a multiple of $2n$, then $w\ne1$ and

$$
S=\frac{1-w^n}{1-w}=\frac{1-(-1)^m}{1-w}.
$$

For even $m$ the numerator is zero, hence

$$
F(q_m)=(f_A+f_B)\cdot 0=0 .
$$

This is the required result. It holds for any $f_A$ and $f_B$, including complex ones.

The zero does not come from A cancelling B. Relative to the average Bragg condition, the phase advances by $\pi m$ across one layer. For even $m$ this is a whole number of turns, so the monolayers of A cancel among themselves, and so do those of B. Equal thickness matters because it makes the phase advance across each layer a whole number of turns at every even order.

For odd $m$ the numerator is 2 and the bracket is $f_A-f_B$. With $|1-w|=2|\sin(\pi m/2n)|$,

$$
|F(q_m)|=\frac{|f_A-f_B|}{|\sin(\pi m/2n)|}\quad(m\text{ odd}),\qquad |F(q_0)|=n|f_A+f_B| .
$$

Odd satellites therefore need contrast between the materials. For $|m|\ll n$ the sine may be replaced by its argument, which gives $|F|\approx 2n|f_A-f_B|/(\pi|m|)$. This is the $1/|m|$ decay of the Fourier coefficients of a square wave.

### (c) The finite film

A zero at one point does not by itself show that no peak stands nearby, so the amplitude is needed at general $q$. Since $q\Lambda=2\varphi$, the two geometric sums give

$$
\mathcal A=\left(f_A+f_Be^{i\varphi}\right)\frac{1-e^{i\varphi}}{1-e^{iqd}}\;\frac{1-e^{2iN\varphi}}{1-e^{2i\varphi}} .
$$

Factor $1-e^{2i\varphi}=(1-e^{i\varphi})(1+e^{i\varphi})$ and cancel the common factor. With $|1-e^{i\alpha}|=2|\sin(\alpha/2)|$,

$$
|\mathcal A|=\frac{|f_A+f_Be^{i\varphi}|}{|1+e^{i\varphi}|}\;\frac{|\sin N\varphi|}{|\sin(qd/2)|}.
$$

Near an odd order, put $\varphi=\pi m+2\pi Ln+u$ with small $u$. Then $|1+e^{i\varphi}|=2|\sin(u/2)|$, and $|\sin Nu|/(2|\sin(u/2)|)\to N$ as $u\to0$. The amplitude grows as $N$ and the intensity as $N^2$.

Near an even order, $1+e^{i\varphi}$ is close to 2 and nothing diverges. The amplitude is that of a uniform film of $2nN$ monolayers with the mean structure factor $(f_A+f_B)/2$. It is zero at $q_m$, and beside it stand thickness fringes of height

$$
|\mathcal A|_{\text{fringe}}\approx\frac{|f_A+f_B|}{2|\sin(\pi m/2n)|},
$$

provided $N$ is large enough that the nearest fringe maximum, where $\varphi$ has moved by about $\pi/2N$, still has $e^{i\varphi}\approx1$. This height does not depend on $N$. An even satellite is thus absent in the sense that no peak grows with the number of periods; the intensity around its position is not zero.

### (d) Unequal layers and graded interfaces

Let the period hold $n_A$ and $n_B$ monolayers, with $P=n_A+n_B$ and $\Lambda=Pd$. The ratio is now $w=e^{2\pi im/P}$. For $m$ not a multiple of $P$, the sum of $w^j$ over the whole period is zero, so the sum over B is minus the sum over A. Therefore

$$
|F(q_m)|=|f_A-f_B|\left|\frac{1-w^{n_A}}{1-w}\right|
=|f_A-f_B|\left|\frac{\sin(\pi mn_A/P)}{\sin(\pi m/P)}\right| .
$$

For $n_A=P/2$ the numerator is $\sin(\pi m/2)$, which is zero for even $m$. If $f_A\neq f_B$, an order is missing when $mn_A/P$ is an integer. With A filling a quarter of the period, for example, every fourth order is missing instead.

Now keep equal layers but let monolayer $j$ contain a fraction $c_j$ of A, so that $f_j=c_jf_A+(1-c_j)f_B$. For even $m$, $w^n=1$, and pairing gives

$$
F(q_m)=\sum_{j=0}^{n-1}(f_j+f_{j+n})w^j .
$$

If $c_j+c_{j+n}=1$ for every $j$, each bracket equals $f_A+f_B$ and the sum is again zero. Abrupt interfaces are therefore sufficient but not necessary: intermixing that keeps this symmetry keeps the zeros. Missing even satellites do not prove that the interfaces are sharp. Grading that breaks this symmetry can make the even orders appear. The two interfaces need not differ in width for this: it also happens if A spreads equally into B at both interfaces while the A layers stay pure.

### (e) When is strain modulation negligible?

Let the monolayer thicknesses be $d_A=d(1+\varepsilon)$ and $d_B=d(1-\varepsilon)$. The period is still $2nd$, so the positions $q_m$ do not move. Summing each layer separately,

$$
F=f_A\frac{1-e^{iqnd_A}}{1-e^{iqd_A}}+f_Be^{iqnd_A}\frac{1-e^{iqnd_B}}{1-e^{iqd_B}} .
$$

Define $\delta=q_mnd\,\varepsilon$. For even $m$, $e^{iq_mnd}=1$, so $e^{iqnd_A}=e^{i\delta}$ and $e^{iqnd_B}=e^{-i\delta}$. Because $e^{i\delta}(1-e^{-i\delta})=-(1-e^{i\delta})$,

$$
F(q_m)=(1-e^{i\delta})\,B,\qquad B=\frac{f_A}{1-e^{iqd_A}}-\frac{f_B}{1-e^{iqd_B}}\quad(m\text{ even}).
$$

For odd $m$, $e^{iq_mnd}=-1$, and the same steps give $F=(1+e^{i\delta})B$.

To first order in $\varepsilon$, $1-e^{i\delta}\approx-i\delta$, and $B$ may be taken at $\varepsilon=0$. Hence

$$
|F(q_m)|\approx\frac{|\delta|\,|f_A-f_B|}{2|\sin(\pi m/2n)|}\quad(m\text{ even}).
$$

As long as $B$ stays close to its unstrained value, the even orders are weak compared with the neighbouring odd ones if $|\delta|\ll1$. Here $\delta$ is the phase error accumulated across one layer. Since it contains the full $q_m$ and not just the distance from the Bragg peak, it grows with the reflection order and with the layer thickness.

There is a second condition. Let $\eta=q_md\,\varepsilon=\delta/n$ and $x=\pi m/n$. The derivative of $1/(1-e^{i\theta})$ is $ie^{i\theta}/(1-e^{i\theta})^2$, and $ie^{ix}/(1-e^{ix})=-e^{ix/2}/[2\sin(x/2)]$. With $f_A$ and $f_B$ held fixed, this gives

$$
B\approx\frac{1}{1-e^{ix}}\left[f_A-f_B-\frac{\eta\,(f_A+f_B)\,e^{ix/2}}{2\sin(x/2)}\right].
$$

The strain term carries the large sum $f_A+f_B$, whereas the chemical term carries the difference. For $|m|\ll n$ the strain term also nearly reverses its sign when $m$ does, so the satellites $+m$ and $-m$ generally become unequal. In this approximation, strain is negligible for the odd satellites if $|\delta|\ll1$ and also

$$
|\eta|\,|f_A+f_B|\ll 2\,|f_A-f_B|\,|\sin(\pi m/2n)| ,
$$

which can fail while $|\delta|\ll1$ still holds.

### (f) Numbers for a GaAs/AlAs-like film

Take $d=0.283$ nm, $n=10$, $N=20$ and wavelength $\lambda=0.154$ nm. Each layer is 2.83 nm thick, the period is 5.66 nm and the film is 113.2 nm thick. A monolayer contains one cation plane and one As plane deeper by $d/2$, so the (004) reflection has $L=2$. Rough scattering factors are 20 for Ga, 8 for Al and 22 for As, in electrons, held constant over the satellites. Then

$$
f_A=20+22e^{iqd/2},\qquad f_B=8+22e^{iqd/2},\qquad f_A-f_B=12 .
$$

**Positions.** The main peak is at $q_0=4\pi/d=44.40\ \text{nm}^{-1}$. From $q=4\pi\sin\theta/\lambda$, $\sin\theta=0.154/0.283=0.544$ and $2\theta=65.94^\circ$. The satellite spacing is $2\pi/\Lambda=1.110\ \text{nm}^{-1}$, which puts $m=+1$ at $67.80^\circ$ and the missing $m=+2$ at $69.69^\circ$.

**Strengths.** At $m=0$ the As phase is $2\pi$, so $|F|=10\,(42+30)=720$ electrons. For the first satellites $|F|=12/\sin(\pi/20)=76.71$, an intensity of $(76.71/720)^2=1.1\%$ of the main peak. For $m=\pm3$, $|F|=26.43$. A direct sum over the atomic planes gives at most $3.7\times10^{-12}$ electrons for even $m$ from 2 to 18, which is rounding error.

**Finite film.** The film amplitude at $m=1$ is $20\times76.71=1534$ electrons. Beside $m=2$ the As phase is close to $\pi/10$, and the fringe formula gives

$$
\frac{|28+44e^{i\pi/10}|}{2\sin(\pi/10)}=115.1\ \text{electrons},
$$

against 113.6 from the direct sum for the fringe on the high-angle side. In intensity the fringe is 0.55% of the first satellite. When $N$ is doubled, the largest intensity within 0.1 satellite spacings of $m=1$ grows by a factor 4.000, and that within the same distance of $m=2$ by only 1.014.

**Strain.** AlAs grown coherently on GaAs has the larger spacing along $z$. A rough value is $\varepsilon=-0.0014$, with A as GaAs. At $m=2$, $\delta=-0.185$, and the first-order formula gives $|F|=0.1847\times12/[2\sin(\pi/10)]=3.59$ electrons; the full strained sum gives 4.18. This sum gives the gap below each As plane the spacing of the As plane's own monolayer. Using the spacing of the next cation's material instead changes $|F|$ at $m=\pm1$ and $\pm2$ by less than 1.5%. The even satellite then has 0.30% of the ideal first-satellite intensity. Over 20 periods its amplitude is 83.6 electrons, below the 113.6 of the ideal film's neighbouring fringe. With everything else fixed, it would reach that fringe height at about $113.6/4.18\approx27$ periods. This is only a comparison of scales for a film without substrate: in the strained film the two amplitudes interfere, and a substrate changes the fringes strongly, as described below.

In absolute intensity, the first satellites $m=\pm1$ are affected far more. At $m=+1$, $\eta=-0.018$, and the strain term is about $0.018\times72/[2\sin(\pi/20)]\approx4.1$, to be compared with 12. It adds at $m=+1$ and subtracts at $m=-1$. The full sum gives 2.0% and 0.52% of the main peak, instead of 1.1% for both. These ratios depend on the rough scattering factors. Free-atom Hartree–Fock factors (19.7, 7.3 and 21.1 at $q_0$, falling with $q$, without dispersion corrections or thermal damping) give 2.2% and 0.68%. They also make the unstrained satellites slightly unequal, at 1.29% for $m=+1$ and 1.36% for $m=-1$. Near the even orders, the strain amplitude interferes with the thickness fringes: here it strengthens the nearest fringe on the low-angle side and weakens the one on the high-angle side. Within one fringe spacing of $m=+2$, the largest film amplitude rises from 116.7 to 174.4 electrons, so the intensity there more than doubles. It is still only 1.3% of the ideal first satellite. The even orders thus stay weak, but strain is not negligible for the pattern, near either the even or the odd orders.

**Comparison with real films.** These parameters are rough values for thin GaAs/AlAs layers, not fitted data. The following effects are given as intensity at $m=2$ relative to the ideal first satellite:

- A split of 11 and 9 monolayers gives $|F|=12$ electrons, or 2.4%.
- Grading one interface alone, so that its two adjacent monolayers hold 75% and 25% Ga, gives $|F|=1.85$ electrons, or 0.058%.
- Multiple scattering, refraction and absorption together, with a rough absorption length of 25 µm, leave 0.006% at the nominal position, here relative to the first satellite of the same calculation.

For X-rays polarised perpendicular to the plane of incidence, the kinematic reflectivity of the main peak is 0.514%, against 0.506% at the same $q$ with multiple scattering, refraction and absorption included, so single scattering is a good approximation for this thin film. Among the departures evaluated here, the thickness error of one monolayer per layer matters most for the even order. A visible second satellite may thus point to unequal layers, but strain and grading that breaks the symmetry of part (d) must be considered before it is read that way.

The substrate, left out above, matters too. For an unstrained film in registry with a smooth GaAs substrate, the tail of the substrate peak alone gives about 0.19% at $m=2$ on the same scale. This is comparable with the effect of strain, and the tail interferes with the film amplitude. It removes most of the fringe contrast: within 0.2 satellite spacings of $m=2$ the unstrained film on its substrate gives only about 43 to 76 electrons. The strained film on its substrate reaches 121 to 127 electrons within one fringe spacing of $m=2$, against at most 78 further out in that range, so there the strain-induced second order already stands out at $N=20$. The first satellites become 1.8 to 2.2% and 0.41 to 0.62% of the main peak, depending on which layer is on top. A measured pattern should therefore be compared with a calculation that includes the substrate. Most of the values in this section are in the numerical output.

## Calculated quantities

```
monolayer thickness d = 0.283 nm; monolayers per layer n = 10
layer thickness = 2.83 nm; period = 5.66 nm
periods N = 20; film thickness = 113.2 nm
wavelength = 0.154 nm; average peak order L = 2
f(Ga), f(Al), f(As) = 20, 8, 22 electrons
strain modulation eps = -0.0014 (A: +eps, B: -eps)
satellite spacing in q = 1.110 nm^-1 = 2.50 % of q_0
m, q (nm^-1), 2theta (deg), |F| (electrons), I/I0 ideal, I/I0 strained
-4  39.964  58.65  0.00  0.000e+00  4.486e-06
-3  41.074  60.44  26.43  1.348e-03  1.116e-03
-2  42.184  62.26  0.00  0.000e+00  1.476e-05
-1  43.294  64.09  76.71  1.135e-02  5.245e-03
+0  44.404  65.94  720.00  1.000e+00  1.000e+00
+1  45.514  67.80  76.71  1.135e-02  2.040e-02
+2  46.624  69.69  0.00  0.000e+00  3.383e-05
+3  47.734  71.60  26.43  1.348e-03  1.637e-03
+4  48.845  73.54  0.00  0.000e+00  8.646e-06
largest even-order |F|, m = 2 to 18: 3.7e-12 electrons (rounding)
intensity growth when N doubles, near m = 1: 4.000
intensity growth when N doubles, near m = 2: 1.014
film amplitude at m = 1: 1534 electrons
fringe amplitude beside m = 2: 113.6 electrons (law 115.1)
strain phase delta at m = 2: -0.1847 rad
strained |F| at m = 2: 4.182 electrons (first order 3.587)
strained film amplitude at m = 2: 83.6 electrons
|F| at m = 2 for 11/9 split: 12.000 electrons
|F| at m = 2, one graded interface: 1.854 electrons
Intensity at m = 2 over ideal intensity at m = 1:
  strain modulation: 2.97e-03
  11/9 monolayer split: 2.45e-02
  one graded interface: 5.84e-04
  finite-film fringe beside m = 2: 5.48e-03
Multiple scattering, refraction and absorption together:
  absorption length = 25 um (rough)
  intensity at m = 2 over that at m = 1: 6.16e-05
  main-peak reflectivity, kinematic: 0.5140 %
  main-peak reflectivity, recursion at q_0: 0.5060 %
```
